# Free-energy decay in isolated drift-diffusion systems and the discrete fluxes preserving it: a numerical check

```python
"""Free-energy decay of an isolated drift-diffusion system.

Result under test: with no boundary flux and reversible recombination,
  dF/dt = -kT * integral(Dn n |grad un|^2 + Dp p |grad up|^2 + R (un+up)) <= 0.
A finite-volume scheme keeps this if every edge flux f from K to L obeys
f*(uK-uL) >= 0; coupled backward Euler then decays for every time step.
n, p: electron and hole densities; psi: potential in kT/q;
un = eta(n)-psi and up = eta(p)+psi: electrochemical potentials in kT;
R: net recombination; F: free energy per area; h: cell width.
Dimensional quantities use cm, s, V, J. Material values are rough 4H-SiC ones.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, simpson, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
temperature = 300.0
kT = const.k * temperature
VT = kT / q
eps = 9.7 * const.epsilon_0 / 100
Nc, Nv, gap_eV = 1.7e19, 2.5e19, 3.26
ni = np.sqrt(Nc * Nv) * np.exp(-gap_eV / (2 * VT))
mu_n, mu_p = 900.0, 120.0
Dn, Dp = mu_n * VT, mu_p * VT
tau_n = tau_p = 1e-6
length = 1e-3
drift_doping, buffer_doping = 5e14, 1e16
poisson_factor = eps * VT / q


def bernoulli(x):
    small = np.abs(x) < 1e-4
    safe = np.where(small, 1.0, x)
    return np.where(small, 1 - x / 2 + x * x / 12, safe / np.expm1(safe))


def upwind(x):
    return 1 + np.where(np.real(x) < 0, -x, 0)


def central(x):
    return 1 - x / 2


def divergence(edge_values):
    return np.diff(np.concatenate(([0.0], edge_values, [0.0])))


def potential_steps(charge, h):
    return -h**2 * np.cumsum(charge)[:-1] / poisson_factor


def field_energy(steps, h):
    return 0.5 * eps * np.sum((steps * VT / h)**2) * h


def fluxes(n, p, steps, h, weight):
    plus, minus = weight(steps), weight(-steps)
    electron = Dn / h * (minus * n[:-1] - plus * n[1:])
    hole = Dp / h * (plus * p[:-1] - minus * p[1:])
    return electron, hole


def recombination(n, p):
    return (n * p - ni**2) / (tau_p * (n + ni) + tau_n * (p + ni))


def free_energy(n, p, doping, h):
    entropy = n * np.log(n / ni) - n + p * np.log(p / ni) - p + 2 * ni
    return kT * h * entropy.sum() + field_energy(
        potential_steps(p - n + doping, h), h)


def relative_energy(n, p, n_ref, p_ref, h):
    entropy = (n * np.log(n / n_ref) - n + n_ref
               + p * np.log(p / p_ref) - p + p_ref)
    charge = (p - p_ref) - (n - n_ref)
    return kT * h * entropy.sum() + field_energy(potential_steps(charge, h), h)


def dissipation(n, p, steps, h, weight):
    fn, fp = fluxes(n, p, steps, h, weight)
    return kT * np.array([
        np.sum(fn * (-np.diff(np.log(n)) + steps)),
        np.sum(fp * (-np.diff(np.log(p)) - steps)),
        h * np.sum(recombination(n, p) * np.log(n * p / ni**2))])


# Continuum identity with non-Boltzmann (Blakemore) statistics, scaled units.
x = sp.symbols("x", real=True)
gamma, gap, debye2 = 0.27, 0.5, 0.2
psi_s = 0.8 * sp.cos(sp.pi * x)
n_s = 0.9 + 0.4 * sp.cos(sp.pi * x) + 0.2 * sp.cos(2 * sp.pi * x)
p_s = 0.6 - 0.25 * sp.cos(sp.pi * x)
un_s = sp.log(n_s / (1 - gamma * n_s)) + gap - psi_s
up_s = sp.log(p_s / (1 - gamma * p_s)) + psi_s
rec_s = 0.7 * (sp.exp(un_s + up_s) - 1)
gn_s, gp_s = n_s * sp.diff(un_s, x), 0.3 * p_s * sp.diff(up_s, x)
loss_s = (gn_s * sp.diff(un_s, x) + gp_s * sp.diff(up_s, x)
          + rec_s * (un_s + up_s))
grid = np.linspace(0, 1, 4001)
sampled = [sp.lambdify(x, expression, "numpy")(grid) for expression in
           (n_s, p_s, sp.diff(psi_s, x), sp.diff(gn_s, x) - rec_s,
            sp.diff(gp_s, x) - rec_s, loss_s)]
n_c, p_c, slope_c, ndot_c, pdot_c, loss_c = sampled
slope_dot = -cumulative_trapezoid(pdot_c - ndot_c, grid, initial=0) / debye2


def continuum_energy(s):
    total = gap * (n_c + s * ndot_c) + debye2 / 2 * (slope_c + s * slope_dot)**2
    for density in (n_c + s * ndot_c, p_c + s * pdot_c):
        empty = 1 - gamma * density
        total = total + density * np.log(density) + empty * np.log(empty) / gamma
    return simpson(total, x=grid)


continuum_rate = (continuum_energy(1e-4) - continuum_energy(-1e-4)) / 2e-4
continuum_loss = simpson(loss_c, x=grid)
assert abs(continuum_rate + continuum_loss) < 1e-4 * continuum_loss

# The Bernoulli flux must reproduce the constant-flux ordinary equation.
for delta, left, right in ((2.3, 1.0, 0.4), (-1.7, 0.6, 2.0)):
    flux = bernoulli(-delta) * left - bernoulli(delta) * right
    path = solve_ivp(lambda s, y: delta * y - flux, (0, 1), [left],
                     rtol=1e-10, atol=1e-12)
    assert abs(path.y[0, -1] - right) < 1e-7

# Search all edge states in a box for a negative flux*potential product.
delta_grid, log_ratio = np.meshgrid(np.linspace(-4, 4, 161),
                                    np.linspace(-6, 6, 1201))
n_left, n_right = np.exp(-log_ratio / 2), np.exp(log_ratio / 2)


def worst_product(weight):
    flux = weight(-delta_grid) * n_left - weight(delta_grid) * n_right
    return np.min(flux * (delta_grid - log_ratio))


worst = {"Scharfetter-Gummel": worst_product(bernoulli),
         "exponential weight": worst_product(lambda d: np.exp(-d / 2)),
         "upwind": worst_product(upwind), "central": worst_product(central)}
assert worst["Scharfetter-Gummel"] > -1e-11
assert worst["exponential weight"] > -1e-11
assert worst["upwind"] < -1e-3 and worst["central"] < -1e-3
for change in (-0.02, 0.02):
    assert worst_product(lambda d: bernoulli(d) + change * d**2) < -1e-5
same = np.abs(log_ratio) < 1e-9
log_mean = np.where(same, 1.0, (n_right - n_left)
                    / np.where(same, 1.0, log_ratio))
mean_flux = n_left - n_right + delta_grid * log_mean
assert np.min(mean_flux * (delta_grid - log_ratio)) > -1e-10
zero_flux = {}
for name, weight in (("Scharfetter-Gummel", bernoulli),
                     ("upwind", upwind), ("central", central)):
    zero_flux[name] = brentq(
        lambda y: float(weight(np.array(-1.0))
                        - weight(np.array(1.0)) * np.exp(y)), -1, 3)
assert abs(zero_flux["Scharfetter-Gummel"] - 1) < 1e-10

# Degenerate statistics: plain and excess-potential Scharfetter-Gummel fluxes.
occupancy = np.geomspace(0.01, 3.0, 61)
xl, xr, dd = np.meshgrid(occupancy, occupancy, np.linspace(-4, 4, 81))
excess_l, excess_r = -np.log(1 - gamma * xl), -np.log(1 - gamma * xr)
drive = np.log(xl / xr) + excess_l - excess_r + dd
shifted = dd + excess_l - excess_r
plain_worst = np.min((bernoulli(-dd) * xl - bernoulli(dd) * xr) * drive)
excess_worst = np.min((bernoulli(-shifted) * xl
                       - bernoulli(shifted) * xr) * drive)
assert plain_worst < -1e-3 and excess_worst > -1e-11


def energy_slope(n, p, steps, h, weight, electrons_only=False):
    charge = -divergence(steps) * poisson_factor / h**2
    doping = charge + n - p
    fn, fp = fluxes(n, p, steps, h, weight)
    rec = recombination(n, p)
    if electrons_only:
        fp, rec = 0 * fp, 0 * rec
    ndot, pdot = -divergence(fn) / h - rec, -divergence(fp) / h - rec
    s = 1e-4 / max(np.max(np.abs(ndot / n)), np.max(np.abs(pdot / p)))
    return (free_energy(n + s * ndot, p + s * pdot, doping, h)
            - free_energy(n - s * ndot, p - s * pdot, doping, h)) / (2 * s)


# Discrete energy identity on a rough random state, for good and bad fluxes.
rng = np.random.default_rng(4)
n_test, p_test = 10**rng.uniform(15, 16.5, 6), 10**rng.uniform(15, 16.5, 6)
step_test = rng.uniform(-2, 2, 5)
for weight in (bernoulli, upwind, central):
    measured = energy_slope(n_test, p_test, step_test, 1e-5, weight)
    parts = dissipation(n_test, p_test, step_test, 1e-5, weight)
    assert abs(measured + parts.sum()) < 1e-5 * np.abs(parts).sum()
two_n = 1e15 * np.array([1.0, np.exp(1.5)])
two_slopes = [energy_slope(two_n, np.full(2, 1e10), np.array([2.0]),
                           2.5e-5, weight, True)
              for weight in (bernoulli, upwind)]
assert two_slopes[0] < 0 < two_slopes[1]


def residual(y, n_old, p_old, doping, h, dt, weight):
    psi, n, p = y[0::3], np.exp(y[1::3]), np.exp(y[2::3])
    steps = np.diff(psi)
    fn, fp = fluxes(n, p, steps, h, weight)
    rec = recombination(n, p)
    out = np.empty_like(y)
    out[0::3] = (-divergence(steps) * poisson_factor / h**2
                 - (p - n + doping)) / buffer_doping
    out[0] = psi[0]
    out[1::3] = (n - n_old + dt * (divergence(fn) / h + rec)) / n_old
    out[2::3] = (p - p_old + dt * (divergence(fp) / h + rec)) / p_old
    return out


def implicit_step(n_old, p_old, doping, h, dt, weight):
    size = 3 * len(n_old)
    y = np.empty(size)
    steps = potential_steps(p_old - n_old + doping, h)
    y[0::3] = np.concatenate(([0.0], np.cumsum(steps)))
    y[1::3], y[2::3] = np.log(n_old), np.log(p_old)
    cols = np.repeat(np.arange(size), 9)
    rows = 3 * (cols // 3 - 1) + np.tile(np.arange(9), size)
    valid = (rows >= 0) & (rows < size)
    rows, cols = rows[valid], cols[valid]
    args = (n_old, p_old, doping, h, dt, weight)
    for _ in range(80):
        derivative = np.empty((9, size))
        for colour in range(9):
            shifted_y = y.astype(complex)
            shifted_y[colour::9] += 1e-30j
            derivative[colour] = residual(shifted_y, *args).imag / 1e-30
        band = np.zeros((11, size))
        band[5 + rows - cols, cols] = derivative[cols % 9, rows]
        change = solve_banded((5, 5), band, -residual(y, *args))
        largest = np.max(np.abs(change))
        y += change * min(1.0, 2.0 / max(largest, 1e-300))
        if largest < 1e-8:
            return np.exp(y[1::3]), np.exp(y[2::3])
    raise RuntimeError("Newton iteration did not converge")


def make_layer(cells):
    h = length / cells
    position = (np.arange(cells) + 0.5) * h
    doping = np.where(position < length / 2, drift_doping, buffer_doping)
    psi = np.log(doping / ni)
    coupling = poisson_factor / h**2
    neighbours = np.full(cells, 2.0)
    neighbours[[0, -1]] = 1.0
    for _ in range(80):
        n, p = ni * np.exp(psi), ni * np.exp(-psi)
        error = -coupling * divergence(np.diff(psi)) - (p - n + doping)
        band = np.full((3, cells), -coupling)
        band[1] = coupling * neighbours + n + p
        change = solve_banded((1, 1), band, -error)
        psi += change
        if np.max(np.abs(change)) < 1e-11:
            return h, position, doping, ni * np.exp(psi), ni * np.exp(-psi)
    raise RuntimeError("equilibrium iteration did not converge")


# Relaxation of pairs and of the doping step, which starts with zero field;
# an energy balance is checked at every step.
h, position, doping, n_eq, p_eq = make_layer(200)
pairs = 1e16 * np.exp(-position / 2e-4)
n, p = doping + pairs, pairs.copy()
initial_pairs = h * p.sum()
initial_n_max = n.max()
energy_eq = free_energy(n_eq, p_eq, doping, h)
energy = free_energy(n, p, doping, h)
initial_excess = energy - energy_eq
assert abs(relative_energy(n, p, n_eq, p_eq, h) / initial_excess - 1) < 1e-8
ledger, numerical_loss = np.zeros(3), 0.0
time, dt, peak_field, step_count = 0.0, 1e-13, 0.0, 0
targets, milestones = [1e-10, 1e-8, 1e-6, 3e-6, 1e-5], []
while targets:
    n_old, p_old, energy_old = n, p, energy
    n, p = implicit_step(n_old, p_old, doping, h, dt, bernoulli)
    energy = free_energy(n, p, doping, h)
    steps = potential_steps(p - n + doping, h)
    loss = dt * dissipation(n, p, steps, h, bernoulli)
    extra = relative_energy(n_old, p_old, n, p, h)
    assert energy < energy_old and loss.min() > -1e-9 * initial_excess
    assert abs(energy_old - energy - loss.sum() - extra) < 1e-8 * initial_excess
    ledger += loss
    numerical_loss += extra
    peak_field = max(peak_field, np.max(np.abs(steps)) * VT / h)
    time += dt
    step_count += 1
    largest_dt = dt
    if time >= targets[0]:
        milestones.append((time, energy - energy_eq, h * p.sum()))
        targets.pop(0)
    dt = min(1.4 * dt, 1e-7)
final_excess = energy - energy_eq
assert final_excess < 0.05 * initial_excess
assert np.max(np.abs(n / n_eq - 1)) < 0.05
assert abs(ledger.sum() + numerical_loss + final_excess
           - initial_excess) < 1e-6 * initial_excess

# Start at true equilibrium: only a thermodynamically consistent flux stays.
false_rise = {}
for cells in (40, 200):
    width, _, charge, n0, p0 = make_layer(cells)
    for name, weight in (("SG", bernoulli), ("upwind", upwind)):
        nn, pp, elapsed, step = n0, p0, 0.0, 1e-12
        while elapsed < 1e-6:
            nn, pp = implicit_step(nn, pp, charge, width, step, weight)
            elapsed += step
            step = min(1.6 * step, 1e-7)
        false_rise[name, cells] = relative_energy(nn, pp, n0, p0, width)
    assert false_rise["upwind", cells] > 0
    assert abs(false_rise["SG", cells]) < 1e-5 * false_rise["upwind", cells]
assert false_rise["upwind", 200] < false_rise["upwind", 40]

# Potential taken from the old time level: sharp growth threshold of one mode.
cells, width = 40, 5e-7
mode = np.cos(np.pi * (np.arange(cells) + 0.5) / cells)
k2 = (2 / width * np.sin(np.pi / (2 * cells)))**2
tau_d = eps / (q * mu_n * buffer_doping)
threshold = 2 * tau_d / (1 - tau_d * Dn * k2)
uniform, holes = np.full(cells, buffer_doping), np.ones(cells)
start = uniform * (1 + 1e-3 * mode)
old_steps = potential_steps(uniform - start, width)
energy_ratios = []
for factor in (0.95, 1.05):
    trial_dt = factor * threshold
    matrix = np.array([unit + trial_dt / width * divergence(
        fluxes(unit, holes, old_steps, width, bernoulli)[0])
        for unit in np.eye(cells)]).T
    new = np.linalg.solve(matrix, start)
    growth = (new - uniform) @ mode / ((start - uniform) @ mode)
    predicted = (1 - trial_dt / tau_d) / (1 + trial_dt * Dn * k2)
    assert abs(growth / predicted - 1) < 2e-3
    energy_ratios.append(relative_energy(new, holes, uniform, holes, width)
                         / relative_energy(start, holes, uniform, holes, width))
assert energy_ratios[0] < 1 < energy_ratios[1]

# Rough sizes of neglected effects; inputs are order-of-magnitude values.
donor_depth, saturation_velocity, breakdown_field = 0.10, 2e7, 2.5e6
surface_velocity, radiative_B, auger_C = 1e3, 1.5e-12, 7e-31
capture_area, thermal_velocity, heat_capacity = 1e-14, 1.5e7, 2.2
tunnel_mass, mobility_anisotropy = 0.3, 1.2
neutral_ratio = 2 * initial_n_max / Nc * np.exp(donor_depth / VT)
neutral_fraction = neutral_ratio / (1 + neutral_ratio)
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass * const.m_e)
                   * (gap_eV * q)**1.5
                   / (3 * q * const.hbar * peak_field * 100))
other_rate = radiative_B * initial_n_max + auger_C * initial_n_max**2
trap_density = 1 / (tau_p * capture_area * thermal_velocity)
heating = initial_pairs * gap_eV * q / (heat_capacity * length)
ambipolar_D = 2 * Dn * Dp / (Dn + Dp)
spread_time = length**2 / (np.pi**2 * ambipolar_D)

print(f"Temperature {temperature:.0f} K; kT/q {VT*1e3:.3f} mV")
print(f"Relative permittivity {eps*100/const.epsilon_0:.1f}; gap {gap_eV:.2f} eV")
print(f"Nc {Nc:.2e}, Nv {Nv:.2e}, ni {ni:.3e} cm^-3")
print(f"Mobilities n, p: {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
print(f"SRH lifetimes n, p: {tau_n*1e6:.1f}, {tau_p*1e6:.1f} us")
print(f"Layer {length*1e4:.0f} um; cell {h*1e7:.0f} nm")
print(f"Doping drift, buffer: {drift_doping:.1e}, {buffer_doping:.1e} cm^-3")
print(f"Buffer Debye length {np.sqrt(poisson_factor/buffer_doping)*1e7:.1f} nm")
print(f"Pair profile: first cell {pairs[0]:.3e} cm^-3, decay length 2 um")
print(f"Initial pairs {initial_pairs:.3e} cm^-2")
print(f"Continuum test dF/dt {continuum_rate:.6f}, -loss {-continuum_loss:.6f}")
for name, value in worst.items():
    print(f"Worst edge product, {name}: {value:.3e} (scaled)")
for name, value in zero_flux.items():
    print(f"Zero-flux ln(nL/nK) at delta=1, {name}: {value:.4f}")
print(f"Degenerate worst product, plain SG: {plain_worst:.3e} (scaled)")
print(f"Degenerate worst product, excess SG: {excess_worst:.3e} (scaled)")
print(f"Two-cell dF/dt, SG: {two_slopes[0]:.3e} W/cm2")
print(f"Two-cell dF/dt, upwind: {two_slopes[1]:.3e} W/cm2")
print(f"Initial F-Feq {initial_excess*1e6:.5f} uJ/cm2")
for t, excess, pair_count in milestones:
    print(f"t {t*1e6:.5f} us: F-Feq {excess*1e6:.5f} uJ/cm2, "
          f"holes {pair_count:.3e} cm^-2")
for name, value in zip(("electron transport", "hole transport",
                        "recombination"), ledger):
    print(f"Energy lost to {name}: {value*1e6:.6f} uJ/cm2")
print(f"Backward-Euler extra loss {numerical_loss*1e6:.6f} uJ/cm2")
print(f"Steps {step_count}; largest step {largest_dt*1e6:.3f} us")
for cells in (40, 200):
    print(f"Upwind false rise, cell {length/cells*1e7:.0f} nm: "
          f"{false_rise['upwind', cells]*1e12:.4f} pJ/cm2")
print(f"Buffer dielectric time {tau_d*1e12:.4f} ps")
print(f"Lagged-potential threshold, 200 nm test: {threshold*1e12:.4f} ps")
print(f"Energy ratio at 0.95, 1.05 threshold: "
      f"{energy_ratios[0]:.4f}, {energy_ratios[1]:.4f}")
print(f"Peak field {peak_field/1e6:.5f} MV/cm; "
      f"share of rough breakdown {peak_field/breakdown_field:.2e}")
print(f"Low-field mobility * built-in field / saturation speed {mu_n*peak_field/saturation_velocity:.3f}")
print(f"Degeneracy correction n/(2^1.5 Nc) {initial_n_max/(2**1.5*Nc):.2e}")
print(f"Neutral donor fraction at peak n {neutral_fraction:.3f}")
print(f"Band-to-band tunnelling exponent {tunnel_exponent:.2e}")
print(f"Radiative+Auger / SRH rate {other_rate*(tau_n+tau_p):.3f}")
print(f"Surface rate S/L {surface_velocity/length:.2e} s^-1 "
      f"(S {surface_velocity:.0e} cm/s)")
print(f"Trap density / drift doping {trap_density/drift_doping:.3f}")
print(f"Adiabatic heating {heating*1e3:.3f} mK")
print(f"High-injection ambipolar spreading time {spread_time*1e9:.2f} ns; "
      f"with mobility/{mobility_anisotropy:.1f}: "
      f"{spread_time*mobility_anisotropy*1e9:.2f} ns")
print("every check passed")
```

Printed output:

```
Temperature 300 K; kT/q 25.852 mV
Relative permittivity 9.7; gap 3.26 eV
Nc 1.70e+19, Nv 2.50e+19, ni 8.539e-09 cm^-3
Mobilities n, p: 900, 120 cm2/Vs
SRH lifetimes n, p: 1.0, 1.0 us
Layer 10 um; cell 50 nm
Doping drift, buffer: 5.0e+14, 1.0e+16 cm^-3
Buffer Debye length 37.2 nm
Pair profile: first cell 9.876e+15 cm^-3, decay length 2 um
Initial pairs 1.986e+12 cm^-2
Continuum test dF/dt -1.364976, -loss -1.364976
Worst edge product, Scharfetter-Gummel: 0.000e+00 (scaled)
Worst edge product, exponential weight: 0.000e+00 (scaled)
Worst edge product, upwind: -3.400e+00 (scaled)
Worst edge product, central: -4.047e+01 (scaled)
Zero-flux ln(nL/nK) at delta=1, Scharfetter-Gummel: 1.0000
Zero-flux ln(nL/nK) at delta=1, upwind: 0.6931
Zero-flux ln(nL/nK) at delta=1, central: 1.0986
Degenerate worst product, plain SG: -7.070e-01 (scaled)
Degenerate worst product, excess SG: 0.000e+00 (scaled)
Two-cell dF/dt, SG: -1.754e+00 W/cm2
Two-cell dF/dt, upwind: 2.856e+00 W/cm2
Initial F-Feq 0.88540 uJ/cm2
t 0.00011 us: F-Feq 0.88504 uJ/cm2, holes 1.986e+12 cm^-2
t 0.01186 us: F-Feq 0.87576 uJ/cm2, holes 1.973e+12 cm^-2
t 1.04302 us: F-Feq 0.45916 uJ/cm2, holes 1.045e+12 cm^-2
t 3.04302 us: F-Feq 0.12572 uJ/cm2, holes 2.908e+11 cm^-2
t 10.04302 us: F-Feq 0.00028 uJ/cm2, holes 6.804e+08 cm^-2
Energy lost to electron transport: 0.000412 uJ/cm2
Energy lost to hole transport: 0.003544 uJ/cm2
Energy lost to recombination: 0.880428 uJ/cm2
Backward-Euler extra loss 0.000738 uJ/cm2
Steps 139; largest step 0.100 us
Upwind false rise, cell 250 nm: 116.7844 pJ/cm2
Upwind false rise, cell 50 nm: 5.3948 pJ/cm2
Buffer dielectric time 0.5956 ps
Lagged-potential threshold, 200 nm test: 1.8097 ps
Energy ratio at 0.95, 1.05 threshold: 0.9019, 1.0980
Peak field 0.00472 MV/cm; share of rough breakdown 1.89e-03
Low-field mobility * built-in field / saturation speed 0.213
Degeneracy correction n/(2^1.5 Nc) 2.25e-04
Neutral donor fraction at peak n 0.057
Band-to-band tunnelling exponent 4.66e+04
Radiative+Auger / SRH rate 0.033
Surface rate S/L 1.00e+06 s^-1 (S 1e+03 cm/s)
Trap density / drift doping 0.013
Adiabatic heating 0.472 mK
High-injection ambipolar spreading time 18.51 ns; with mobility/1.2: 22.21 ns
every check passed
```
